# High-energy photoionization of hydrogenic s states: the seven-halves law: test program

```python
"""Photoionization of hydrogenic ns states, nonrelativistic dipole theory.

Result under test (Hartree units, nuclear charge Z, photon energy omega):
  sigma_ns -> (16 sqrt(2) pi/3) Z^5/(c n^3) omega^(-7/2) * (1 - pi Z/k)
k: momentum of the free electron, k^2 = 2 omega - Z^2/n^2; nu = Z/k;
c: speed of light; sigma: cross section per electron.
Calculations use Z = 1; other charges follow from
sigma(Z, omega) = sigma(1, omega/Z^2)/Z^2.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre
from sympy.physics.hydrogen import R_nl
from pyscf import gto, scf, fci

mp.mp.dps = 30
c = 1 / sc.fine_structure
hartree_ev = sc.value("Hartree energy in eV")
bohr = sc.value("Bohr radius")
area_cm2 = (bohr * 100) ** 2

# Closed radial integrals, built from the Laplace transform of the p wave
r, lam, ks, nus = sp.symbols("r lam k nu", positive=True)
transform = 6 * (lam**2 + ks**2) ** -2 * sp.exp(-2 * nus * sp.atan(ks / lam))
amplitude, radial, slope = {}, {}, {}
for n in (1, 2, 3):
    R = R_nl(n, 0, r, 1)
    poly = sp.expand(R * sp.exp(r / n))
    dpoly = sp.expand(sp.diff(poly, r) - poly / n)
    coeffs = sp.Poly(dpoly, r).all_coeffs()[::-1]
    total = sum(cj * (-1) ** j * sp.diff(transform, lam, j)
                for j, cj in enumerate(coeffs))
    amplitude[n] = sp.lambdify((ks, nus),
                               total.subs(lam, sp.Rational(1, n)), "mpmath")
    radial[n] = sp.lambdify(r, poly * sp.exp(-r / n), "math")
    slope[n] = sp.lambdify(r, dpoly * sp.exp(-r / n), "math")
    # density at the nucleus, cusp, and mean inverse square radius
    R0 = poly.subs(r, 0)
    inv_r2 = sp.integrate(sp.expand(poly**2) * sp.exp(-2 * r / n),
                          (r, 0, sp.oo))
    assert sp.simplify(R0**2 - sp.Rational(4, n**3)) == 0
    assert sp.simplify(dpoly.subs(r, 0) + R0) == 0
    assert sp.simplify(inv_r2 - sp.Rational(2, n**3)) == 0


def photon_energy(k, n=1):
    return (k**2 + mp.mpf(1) / n**2) / 2


def sigma_closed(k, n=1):
    k = mp.mpf(k)
    nu = 1 / k
    norm2 = (1 + nu**2) / 9 * 2 * mp.pi * nu / (1 - mp.exp(-2 * mp.pi * nu))
    pref = 8 * mp.pi / (3 * c * photon_energy(k, n) * k)
    return pref * norm2 * k**4 * amplitude[n](k, nu) ** 2


def sigma_law(omega, n=1):
    return 16 * mp.sqrt(2) * mp.pi / (3 * c * n**3) * mp.mpf(omega) ** -3.5


def sigma_1s_compact(omega):
    nu = 1 / mp.sqrt(2 * omega - 1)
    return (32 * mp.pi**2 / (3 * c) / omega**4
            * mp.exp(-4 * nu * mp.atan(1 / nu))
            / (1 - mp.exp(-2 * mp.pi * nu)))


def exponent(omega):
    def log_sigma(x):
        return mp.log(sigma_closed(mp.sqrt(2 * mp.exp(x) - 1)))
    return mp.diff(log_sigma, mp.log(omega))


# Independent road: integrate the final p wave and the matrix elements
def numerical_integrals(k, r_end=110.0, r0=1e-4):
    def rhs(x, y):
        u = y[0]
        return [y[1], (2 / x**2 - 2 / x - k * k) * u,
                u * x * slope[1](x), u * x * slope[2](x),
                u * x * slope[3](x), u * x * x * radial[1](x)]
    a1, a2 = -0.5, (1 - k * k) / 10
    start = [r0**2 * (1 + a1 * r0 + a2 * r0**2),
             2 * r0 + 3 * a1 * r0**2 + 4 * a2 * r0**3, 0, 0, 0, 0]
    run = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-11, atol=1e-15)
    assert run.success
    u, du = run.y[0, -1], run.y[1, -1]
    q = math.sqrt(k * k + 2 / r_end - 2 / r_end**2)
    dq = (-2 / r_end**2 + 4 / r_end**3) / (2 * q)
    far = math.sqrt((q * u**2 + (du + dq * u / (2 * q)) ** 2 / q) / k)
    return run.y[2:, -1] / far


wavelength_nm = 13.5
photon_ev = sc.h * sc.c / (wavelength_nm * 1e-9) / sc.e
omega = photon_ev / hartree_ev
k_euv = math.sqrt(2 * omega - 1)
worst_closed = worst_gauge = 0.0
for k in (k_euv, 20.0):
    vals = numerical_integrals(k)
    for n in (1, 2, 3):
        w = float(photon_energy(k, n))
        direct = 8 * math.pi / (3 * c * w * k) * vals[n - 1] ** 2
        err = abs(direct / float(sigma_closed(k, n)) - 1)
        worst_closed = max(worst_closed, err)
    w = float(photon_energy(k))
    worst_gauge = max(worst_gauge, abs(-w * vals[3] / vals[0] - 1))
assert worst_closed < 1e-5
assert worst_gauge < 1e-5
for k in (0.3, 2.0, 15.0):
    assert abs(sigma_1s_compact(photon_energy(k)) / sigma_closed(k) - 1) < 1e-12

# Absolute scale: bound plus continuum oscillator strength must equal one
x, wx = np.polynomial.legendre.leggauss(800)
x, wx = 20 * (x + 1), 20 * wx
R1 = 2 * np.exp(-x)
f_bound = 0.0
n_last = 60
for n in range(2, n_last + 1):
    norm = math.sqrt((2 / n) ** 3 / (2 * n * (n - 1) * n * (n + 1)))
    Rp = (norm * np.exp(-x / n) * (2 * x / n)
          * eval_genlaguerre(n - 2, 3, 2 * x / n))
    f_n = 2 / 3 * 0.5 * (1 - 1 / n**2) * np.sum(wx * Rp * R1 * x**3) ** 2
    f_bound += f_n
f_bound += f_n * n_last**3 / (2 * (n_last + 0.5) ** 2)
area = quad(lambda k: float(sigma_closed(k)) * k, 0, np.inf, epsabs=1e-10)[0]
f_free = c / (2 * math.pi**2) * area
assert abs(f_bound + f_free - 1) < 1e-5

# Limit, first correction and local exponent
corrections = []
for n in (1, 2, 3):
    k = mp.mpf(1000)
    ratio = sigma_closed(k, n) / sigma_law(photon_energy(k, n), n)
    corrections.append(float((1 - ratio) * k))
    assert abs(corrections[-1] / math.pi - 1) < 0.01
k = mp.mpf(1000)
assert abs((exponent(photon_energy(k)) + 3.5) / (mp.pi / (2 * k)) - 1) < 0.01

# Plane final wave: velocity form against length form
kb = 10.0
wb = (kb**2 + 1) / 2
free_wave = np.sin(kb * x) / (kb * x) - np.cos(kb * x)
vel = np.sum(wx * free_wave * x * (-R1))
length = -wb * np.sum(wx * free_wave * x**2 * R1)
plane_vel = 8 * math.pi / (3 * c * wb * kb) * vel**2
plane_ratio = (length / vel) ** 2
plane_to_law = plane_vel / float(sigma_law(wb))
assert abs(plane_ratio - 4) < 1e-6
assert abs(plane_to_law - 1) < 2 / kb**2


# Photon momentum, plane final wave: angular integral against expansion
def retardation(k):
    w = (k * k + 1) / 2
    q = w / c
    t, wt = np.polynomial.legendre.leggauss(40)
    denom = (1 + k * k + q * q - 2 * k * q * t) / (2 * w)
    return np.sum(wt * (1 - t * t) / denom**4) / (4 / 3) - 1


shift = retardation(k_euv)
assert abs(shift / ((k_euv**2 - 1) / c**2) - 1) < 0.01


# Where the exact 1s value comes within ten percent of the law
def shortfall(log_k):
    k = mp.exp(log_k)
    return float(sigma_closed(k) / sigma_law(photon_energy(k)) - 0.9)


k_ten = math.exp(brentq(shortfall, math.log(5), math.log(500)))
omega_ten = float(photon_energy(k_ten))

# Hydrogen molecule: density at one nucleus relative to the free atom
bond = 1.40
atom = gto.M(atom="H 0 0 0", basis="cc-pvtz", spin=1, verbose=0)
mf_atom = scf.UHF(atom).run()
dm_atom = np.asarray(mf_atom.make_rdm1()).sum(axis=0)
mol = gto.M(atom=f"H 0 0 0; H 0 0 {bond}", unit="Bohr", basis="cc-pvtz",
            verbose=0)
mf = scf.RHF(mol).run()
solver = fci.FCI(mf)
energy, vector = solver.kernel()
dm_mo = solver.make_rdm1(vector, mf.mo_coeff.shape[1], mol.nelectron)
dm_mol = mf.mo_coeff @ dm_mo @ mf.mo_coeff.T
origin = np.zeros((1, 3))
ao_a = atom.eval_gto("GTOval", origin)[0]
ao_m = mol.eval_gto("GTOval", origin)[0]
rho_atom = ao_a @ dm_atom @ ao_a
rho_mol = ao_m @ dm_mol @ ao_m
enhance = rho_mol / rho_atom
assert mf_atom.converged and mf.converged and energy < mf.e_tot
assert 0.8 < rho_atom * math.pi < 1.05

# Loss of light in background gas
pressure, temperature, path = 5.0, 300.0, 5.0
density = pressure / (sc.k * temperature)
sigma_euv = float(sigma_closed(k_euv))
law_euv = float(sigma_law(omega))
depth = 2 * density * sigma_euv * bohr**2 * path
depth_law = 2 * density * law_euv * bohr**2 * path

print(f"max relative error, closed vs integrated wave: {worst_closed:.1e}")
print(f"max relative error, velocity vs length form: {worst_gauge:.1e}")
print(f"oscillator strength of 1s, bound part: {f_bound:.5f}")
print(f"oscillator strength of 1s, free part: {f_free:.5f}")
print(f"sum of both parts: {f_bound + f_free:.6f}")
for n, val in zip((1, 2, 3), corrections):
    print(f"(1 - exact/law)*k/Z at k = 1000 Z, {n}s: {val:.4f}")
print(f"plane wave, length/velocity cross section: {plane_ratio:.5f}")
print(f"plane wave velocity form / law at k = 10: {plane_to_law:.4f}")
print(f"1s threshold cross section, Z=1: "
      f"{float(sigma_closed(1e-3)) * area_cm2:.3e} cm2")
print(f"wavelength: {wavelength_nm} nm")
print(f"photon energy: {photon_ev:.2f} eV = {omega:.4f} hartree")
print(f"electron momentum k: {k_euv:.4f} a.u.")
print(f"nu = Z/k: {1 / k_euv:.4f}")
print(f"pi*nu: {math.pi / k_euv:.4f}")
print(f"exact cross section: {sigma_euv:.4e} bohr2 = "
      f"{sigma_euv * area_cm2:.3e} cm2")
print(f"law cross section: {law_euv:.4e} bohr2 = "
      f"{law_euv * area_cm2:.3e} cm2")
print("hydrogen atom: wavelength, energy, exact sigma, exact/law, exponent")
for wl in (13.5, 6.7, 1.0, 0.1):
    ev = sc.h * sc.c / (wl * 1e-9) / sc.e
    w = ev / hartree_ev
    s = sigma_closed(math.sqrt(2 * w - 1))
    print(f"  {wl} nm, {ev:.1f} eV, {float(s) * area_cm2:.3e} cm2, "
          f"{float(s / sigma_law(w)):.4f}, {float(exponent(w)):.4f}")
print(f"exact/law = 0.9 at k/Z: {k_ten:.2f}")
for Z in (1, 6):
    w = omega_ten * Z**2
    print(f"  Z={Z}: photon energy {w * hartree_ev / 1000:.2f} keV, "
          f"over electron rest energy {w / c**2:.4f}")
print(f"gas pressure, temperature, path: {pressure} Pa, "
      f"{temperature} K, {path} m")
print(f"molecule density: {density * 1e-6:.3e} cm-3")
print(f"light lost, gas counted as atoms: {100 * -math.expm1(-depth):.2f} %")
print(f"light lost if the law were used: "
      f"{100 * -math.expm1(-depth_law):.2f} %")
print(f"H2 bond length used: {bond:.2f} bohr")
print(f"density at nucleus, H atom, cc-pVTZ: {rho_atom:.4f} bohr-3")
print(f"density at nucleus, H atom, analytic: {1 / math.pi:.4f} bohr-3")
print(f"density at nucleus, H2, full CI cc-pVTZ: {rho_mol:.4f} bohr-3")
print(f"H2/atom density ratio at a nucleus: {enhance:.3f}")
print(f"light lost with this ratio applied: "
      f"{100 * -math.expm1(-depth * enhance):.2f} %")
print(f"two-centre interference sin(kR)/(kR): "
      f"{math.sin(k_euv * bond) / (k_euv * bond):.3f}")
print(f"photon-momentum shift of sigma, plane wave: {shift:.2e}")
print(f"relativistic size (k/c)^2: {(k_euv / c)**2:.2e}")
print("checks complete")
```

Running it gives:

```
max relative error, closed vs integrated wave: 9.8e-10
max relative error, velocity vs length form: 6.1e-11
oscillator strength of 1s, bound part: 0.56500
oscillator strength of 1s, free part: 0.43500
sum of both parts: 1.000000
(1 - exact/law)*k/Z at k = 1000 Z, 1s: 3.1348
(1 - exact/law)*k/Z at k = 1000 Z, 2s: 3.1357
(1 - exact/law)*k/Z at k = 1000 Z, 3s: 3.1358
plane wave, length/velocity cross section: 4.00000
plane wave velocity form / law at k = 10: 0.9852
1s threshold cross section, Z=1: 6.304e-18 cm2
wavelength: 13.5 nm
photon energy: 91.84 eV = 3.3751 hartree
electron momentum k: 2.3979 a.u.
nu = Z/k: 0.4170
pi*nu: 1.3101
exact cross section: 8.9837e-04 bohr2 = 2.516e-20 cm2
law cross section: 2.4482e-03 bohr2 = 6.856e-20 cm2
hydrogen atom: wavelength, energy, exact sigma, exact/law, exponent
  13.5 nm, 91.8 eV, 2.516e-20 cm2, 0.3670, -3.0760
  6.7 nm, 185.1 eV, 2.814e-21 cm2, 0.4766, -3.1744
  1.0 nm, 1239.8 eV, 5.560e-24 cm2, 0.7332, -3.3534
  0.1 nm, 12398.4 eV, 2.165e-27 cm2, 0.9029, -3.4499
exact/law = 0.9 at k/Z: 29.22
  Z=1: photon energy 11.63 keV, over electron rest energy 0.0228
  Z=6: photon energy 418.55 keV, over electron rest energy 0.8191
gas pressure, temperature, path: 5.0 Pa, 300.0 K, 5.0 m
molecule density: 1.207e+15 cm-3
light lost, gas counted as atoms: 2.99 %
light lost if the law were used: 7.94 %
H2 bond length used: 1.40 bohr
density at nucleus, H atom, cc-pVTZ: 0.2874 bohr-3
density at nucleus, H atom, analytic: 0.3183 bohr-3
density at nucleus, H2, full CI cc-pVTZ: 0.4088 bohr-3
H2/atom density ratio at a nucleus: 1.422
light lost with this ratio applied: 4.23 %
two-centre interference sin(kR)/(kR): -0.064
photon-momentum shift of sigma, plane wave: 2.53e-04
relativistic size (k/c)^2: 3.06e-04
checks complete
```
